\section*{Image correction for vertical defect transitions with frozen ionic polarisation}

\section*{Which charge is screened by what?}

\textbf{Q.} A defect in a supercell goes from charge $q$ to $q+\Delta q$ while the ions stand still. Each end state is a charged cell, and the image energy of a charged cell is known. Why not correct the two ends separately and subtract?

\textbf{A.} Because that image energy assumes that the medium has responded to the charge now present. After a vertical transition the electrons have done so, but the ions still carry the polarisation made by the old charge. The final energy therefore depends on $q$ and $\Delta q$ separately.

I count charge in units of $e$, so capture of an electron has $\Delta q=-1$. Let $\rho$ be the initial defect charge density, with integral $q$, and $\eta$ the added density, with integral $\Delta q$. Let $p$ be the electronic coordinates of the host and $u$ the ionic displacements, measured from the equilibrium without defect charge. Products below include integration over space or summation over coordinates.

\textbf{Q.} Then write down an energy in which electrons and ions can be told apart.

\textbf{A.} For linear response the energy is quadratic:
\begin{equation}
\mathcal E=\tfrac12\rho v\rho+\rho(Fp+Gu)+\tfrac12\,p\,a\,p+p\,h\,u+\tfrac12\,u\,b\,u .
\end{equation}
Here $v$ is the bare Coulomb interaction, $F$ and $G$ couple the charge to the two sets of coordinates, and $a,h,b$ describe the host. The electrons always follow, so $\partial\mathcal E/\partial p=0$ gives $p=-a^{-1}(F^T\rho+hu)$. Substitution leaves
\begin{equation}
E(\rho,u)=\tfrac12\rho K_\infty\rho+\rho Bu+\tfrac12uAu,
\label{eq:energy}
\end{equation}
with
\begin{equation}
K_\infty=v-Fa^{-1}F^T,\quad B=G-Fa^{-1}h,\quad A=b-h^Ta^{-1}h .
\end{equation}
$K_\infty$ is the interaction between charges when only electrons respond. The matrix $A$ is positive for a stable host, once rigid translation is excluded.

Before the transition the ions are relaxed for $\rho$:
\begin{equation}
Bu_*=-M\rho,\qquad u_*=-A^{-1}B^T\rho,\qquad M=BA^{-1}B^T .
\end{equation}
Since $u_*Au_*=\rho M\rho$, the initial energy is
\begin{equation}
E_i=\tfrac12\rho K_\infty\rho-\rho M\rho+\tfrac12\rho M\rho
=\tfrac12\rho K_0\rho,\qquad K_0=K_\infty-M .
\end{equation}
$K_0$ is the static interaction, screened by electrons and ions together.

\textbf{Q.} Now change the charge without letting $u_*$ move. I expect a mixture of the two kernels, but which one multiplies the cross term?

\textbf{A.} Put $\rho+\eta$ into Eq.~\eqref{eq:energy} and keep $u_*$:
\begin{align}
E_f&=\tfrac12(\rho+\eta)K_\infty(\rho+\eta)-(\rho+\eta)M\rho+\tfrac12\rho M\rho\nonumber\\
&=\tfrac12\rho(K_\infty-M)\rho+\eta(K_\infty-M)\rho+\tfrac12\eta K_\infty\eta\nonumber\\
&=\tfrac12\rho K_0\rho+\eta K_0\rho+\tfrac12\eta K_\infty\eta .
\label{eq:final}
\end{align}
The second line uses the symmetry of $K_\infty$. The cross term is static: the new charge enters a potential which the ions had already screened. The last term is electronic, because only electrons respond to the new charge. Its factor $\tfrac12$ arises because the potential that $\eta$ makes for itself, bare and electronic parts together, grows in proportion to $\eta$.

The vertical energy is thus
\begin{equation}
D=E_f-E_i=\eta K_0\rho+\tfrac12\eta K_\infty\eta .
\label{eq:vertical}
\end{equation}
Contributions from bonding at the defect are left out here. They are taken to be the same in the cell and in the isolated system, so that they cancel in the correction.

\section*{From the kernels to a cell correction}

\textbf{Q.} The ions in the supercell were relaxed in the field of the images too. Their frozen displacements are not those of an isolated defect. Must you first repair the geometry?

\textbf{A.} No. Equation~\eqref{eq:vertical} holds in each system with its own kernels and its own relaxed ions. The cell value contains $K^{\rm cell}$, and the isolated value contains $K^{\rm iso}$. With $W=K^{\rm cell}-K^{\rm iso}$,
\begin{equation}
D_{\rm iso}=D_{\rm cell}-\eta W_0\rho-\tfrac12\eta W_\infty\eta .
\label{eq:general}
\end{equation}
The difference in ionic displacement is already inside $W_0$. This does require that the ions of the cell were relaxed at charge $q$. If distant ions were held at their pristine positions, the static kernel was never established.

\textbf{Q.} And how do you obtain $W$ without knowing the microscopic kernels?

\textbf{A.} At leading order in $1/L$ the far response suffices. Take a cubic cell of edge $L$ in an isotropic medium, and let $\varepsilon$ be $\varepsilon_0$ (static) or $\varepsilon_\infty$ (electronic). Let $k=e^2/(4\pi\epsilon_{\rm vac})$. A unit charge with its images and a uniform neutralising background has a potential energy $\phi$ for a second unit charge, where
\begin{equation}
\nabla^2\phi=-\frac{4\pi k}{\varepsilon}\left[\delta(\mathbf r)-\frac1{L^3}\right]
\end{equation}
inside the cell. The isolated potential $k/(\varepsilon r)$ accounts for the delta function. Their difference $W(\mathbf r)$ therefore obeys $\nabla^2W=4\pi k/(\varepsilon L^3)$. Cubic symmetry permits no linear term and one quadratic term, $cr^2$; since $\nabla^2r^2=6$, $c=2\pi k/(3\varepsilon L^3)$. Hence
\begin{equation}
W(\mathbf r)=\frac{k}{\varepsilon}\left[-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}+\cdots\right].
\label{eq:W}
\end{equation}
The constant follows from the convention that $\phi$ averages to zero over the cell:
\begin{equation}
\frac{\alpha}{L}=\lim_{r\to0}\left[\frac1r-\frac{4\pi}{L^3}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2}\right],
\qquad \alpha=2.8373 .
\end{equation}
The sum runs over the reciprocal vectors of the cell. The negative sign in Eq.~\eqref{eq:W} says that images and background together lower the energy of a localised charge.

For compact, concentric charges the constant term gives $\eta W_0\rho=-\alpha kq\Delta q/(\varepsilon_0L)$ and $\eta W_\infty\eta=-\alpha k(\Delta q)^2/(\varepsilon_\infty L)$. Equation~\eqref{eq:general} becomes
\begin{equation}
\boxed{D_{\rm iso}=D_{\rm cell}+C+O(L^{-3}),\quad
C=\frac{\alpha k}{L}\left[\frac{q\Delta q}{\varepsilon_0}+\frac{(\Delta q)^2}{2\varepsilon_\infty}\right]}
\label{eq:C}
\end{equation}
If the total energy of the final state is wanted instead of the difference, the initial image energy returns and $q^2/(2\varepsilon_0)$ is added inside the bracket.

\textbf{Q.} You fixed the average potential at zero. An electron leaving the defect must go somewhere. Does its level not depend on that choice?

\textbf{A.} It does, and it must be referred to the same zero. If the electron is exchanged with a reservoir at level $\mu$, the transition energy is $D_{\rm iso}+\Delta q\,\mu$. Raising the potential energy of a positive charge by $s$ changes $D$ by $\Delta q\,s$ and $\mu$ by $-s$, so the sum is unchanged. In an atomistic calculation the potential of the defect cell must be aligned with that of the bulk cell supplying $\mu$. Equation~\eqref{eq:C} does not perform that alignment.

\section*{Limits that could embarrass the formula}

\textbf{Q.} Take $q=1$, $\Delta q=-1$. The final cell is neutral. What is left to correct?

\textbf{A.} The potential felt by a further test charge at fixed ions is the derivative of Eq.~\eqref{eq:final} with respect to $\eta$, namely $K_0\rho+K_\infty\eta$. For $\eta=-\rho$ it is $-M\rho$, which far away is
\begin{equation}
\frac{k}{r}\left(\frac1{\varepsilon_0}-\frac1{\varepsilon_\infty}\right)<0 .
\end{equation}
The defect is neutral, but the frozen ions still produce a long-range potential, and the cell repeats it. The final-state correction is
\begin{equation}
\frac{\alpha k}{L}\left[\frac1{2\varepsilon_0}-\frac1{\varepsilon_0}+\frac1{2\varepsilon_\infty}\right]
=\frac{\alpha k}{2L}\left[\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right].
\end{equation}
It vanishes when $\varepsilon_0=\varepsilon_\infty$, as it should when there is no ionic polarisation to freeze.

Two other limits are useful. For $q=0$ no ionic polarisation was prepared, and $C$ contains $\varepsilon_\infty$ alone. For an internal excitation, $\Delta q=0$ and the $1/L$ term vanishes, although a change in the shape of the charge can still leave terms of order $L^{-3}$.

\textbf{Q.} How far off is my original recipe, with the two end charges and one dielectric constant?

\textbf{A.} It gives
\begin{equation}
C_{\rm end}(\varepsilon)=\frac{\alpha k}{2\varepsilon L}\left[(q+\Delta q)^2-q^2\right]
=\frac{\alpha k}{\varepsilon L}\left[q\Delta q+\frac{(\Delta q)^2}{2}\right].
\end{equation}
Subtracting this from Eq.~\eqref{eq:C} gives
\begin{align}
C-C_{\rm end}(\varepsilon_0)&=\frac{\alpha k}{2L}(\Delta q)^2\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right),\label{eq:miss}\\
C-C_{\rm end}(\varepsilon_\infty)&=\frac{\alpha k}{L}q\Delta q\left(\frac1{\varepsilon_0}-\frac1{\varepsilon_\infty}\right).
\end{align}
The first error does not depend on $q$. The second disappears for an initially neutral defect.

The first also has a direct meaning. If the ions relax after the transition, the energy released is
\begin{equation}
\lambda=E_f-\tfrac12(\rho+\eta)K_0(\rho+\eta)
=\tfrac12\eta(K_\infty-K_0)\eta=\tfrac12\eta M\eta .
\end{equation}
Its image correction is the right-hand side of Eq.~\eqref{eq:miss}. The static recipe for a vertical transition therefore omits the image correction to the relaxation energy.

\section*{Numbers for an oxide cell}

\textbf{Q.} Show me whether this matters in silicon dioxide.

\textbf{A.} I take $\varepsilon_0=3.9$, $\varepsilon_\infty=2.1$ and $L=1.5$ nm. These are rough values for amorphous SiO$_2$; at a density of 2.2 g/cm$^3$ the cell holds about 223 atoms. The common factor is
\begin{equation}
\frac{\alpha k}{L}=\frac{2.8373\times1.43996\ {\rm eV\,nm}}{1.5\ {\rm nm}}=2.724\ {\rm eV}.
\end{equation}
The corrections are
\begin{align}
0\to-1:&\quad C=2.724\times\frac1{4.2}=0.649\ {\rm eV},\\
+1\to0:&\quad C=2.724\left(-\frac1{3.9}+\frac1{4.2}\right)=-0.050\ {\rm eV},\\
+1\to+2:&\quad C=2.724\left(\frac1{3.9}+\frac1{4.2}\right)=1.347\ {\rm eV}.
\end{align}
The static end-state recipe gives 0.349, $-0.349$ and 1.048 eV. It is too low by 0.299 eV each time, as Eq.~\eqref{eq:miss} requires. With $\varepsilon_\infty$ the recipe gives 0.649, $-0.649$ and 1.946 eV, correct for the first transition alone.

The small value for $+1\to0$ is a cancellation: its bracket vanishes at $\varepsilon_0=2\varepsilon_\infty$, and here 3.9 is close to 4.2. It is no general property of neutralisation.

\textbf{Q.} All of that follows from your own formula. Is there a system where the energy can be found without it?

\textbf{A.} A lattice of point dipoles will do. Put polarisable sites on a simple cubic lattice with spacing 0.25 nm and a point charge at the centre of one lattice cube. Each site carries an electronic and an ionic dipole with separate harmonic energies. The polarisabilities, 0.06405 and 0.05329 in units of the spacing cubed, reproduce $\varepsilon_\infty=2.1$ with the first alone and $\varepsilon_0=3.9$ with both. The energy is minimised over all dipoles at charge $q$. Then the ionic dipoles are frozen, the charge is changed, and the electronic dipoles alone are minimised again.

This was done for $L=1.5$, 2.0, 2.5, 3.0 and 3.5 nm at fixed site spacing. The energies were fitted with a constant and terms in $L^{-1}$, $L^{-3}$ and $L^{-5}$. By Eq.~\eqref{eq:C} the $L^{-1}$ coefficient should be $-CL$:
\begin{center}
\begin{tabular}{lcc}
Transition & Fitted (eV nm) & $-CL$ (eV nm)\\
$0\to-1$ & $-0.973$ & $-0.973$\\
$+1\to0$ & $0.081$ & $0.075$\\
$+1\to+2$ & $-2.027$ & $-2.020$
\end{tabular}
\end{center}

\textbf{Q.} The middle row is off by eight per cent. Are you going to pass over that?

\textbf{A.} No. The absolute difference is 0.006 eV nm, and the last row has nearly the same. The middle row looks worse because its coefficient is a small difference of two larger ones. The first row, which contains the electronic kernel alone, agrees much better, so the discrepancy belongs to the static kernel. Its expected coefficient is $-\alpha k/\varepsilon_0=-1.048$ eV nm, and the discrepancy is about 0.6 per cent of that. I suspect the truncated fit, but I have not isolated the cause. At 1.5 nm it amounts to 0.004 eV.

The energies themselves show the practical gain. For $+1\to+2$ the raw value moves from $-13.082$ eV at 1.5 nm to $-12.437$ eV at 3.0 nm. The corrected values are $-11.735$ and $-11.763$ eV, and the fitted isolated limit is $-11.766$ eV. That limit comes from the same data, so its last digit should not be pressed. The remainder at 1.5 nm is 0.031 eV. For $0\to-1$ and $+1\to0$ it is 0.004 and $-0.022$ eV. In the last case the raw value was off by only about 0.03 eV, so the correction gains little at this size; at 3.0 nm it brings the error from about 0.02 eV to below 0.003 eV.

The relaxation energy behaves likewise: 1.074 eV in the smallest cell, plus the correction of 0.299 eV, gives 1.373 eV, against a fitted limit of 1.382 eV. These absolute energies belong to the dipole lattice; they are not defect levels of SiO$_2$. The full values are in the numerical output.

\section*{What the bulk point-charge formula leaves out}

\textbf{Q.} A real defect state is not a point. What does its size do?

\textbf{A.} Keep the quadratic term of Eq.~\eqref{eq:W}. For concentric Gaussian densities with standard deviations $\sigma_A,\sigma_B$ along each axis, the mean of $|\mathbf r-\mathbf r'|^2$ is $3(\sigma_A^2+\sigma_B^2)$. The further terms in $W$ are harmonic, so their spherical average equals their value at the centre, which is zero. As long as the densities do not overlap their images,
\begin{equation}
-\frac{\alpha}{L}\ \longrightarrow\ -\frac{\alpha}{L}+\frac{2\pi(\sigma_A^2+\sigma_B^2)}{L^3}.
\end{equation}
With both widths equal to $\sigma$, the continuum estimate of the change in the correction is
\begin{equation}
\delta C=-\frac{4\pi k\sigma^2}{L^3}\left[\frac{q\Delta q}{\varepsilon_0}+\frac{(\Delta q)^2}{2\varepsilon_\infty}\right].
\end{equation}
For $\sigma=0.15$ nm this is $-0.029$, $0.002$ and $-0.060$ eV for the three transitions in the order above. The microscopic response near the defect adds further terms of order $L^{-3}$, so these values show the size of the effect and are not a refined correction. A state that reaches its own images lies outside this expansion.

\textbf{Q.} My oxide sits on silicon. Can I still use your $C$?

\textbf{A.} For a defect calculated in a bulk oxide cell, yes, but the substrate then adds a physical shift. Place the charge in the oxide at distance $d$ from a silicon half-space with $\varepsilon_{\rm Si}=11.7$ and no mobile carriers. In the oxide use an image charge $g$ behind the plane; in silicon use a charge $t$ at the original position. Continuity of potential and of normal displacement requires
\begin{equation}
\frac{1+g}{\varepsilon}=\frac{t}{\varepsilon_{\rm Si}},\qquad 1-g=t,
\qquad\Rightarrow\qquad g=\frac{\varepsilon-\varepsilon_{\rm Si}}{\varepsilon+\varepsilon_{\rm Si}} .
\end{equation}
The image lies $2d$ from the defect, so the kernel changes by $S(\varepsilon)=kg/(2d\varepsilon)$. Equation~\eqref{eq:vertical} then gives the shift $q\Delta q\,S(\varepsilon_0)+\tfrac12(\Delta q)^2S(\varepsilon_\infty)$. At $d=1$ nm it is $-0.119$, $-0.027$ and $-0.212$ eV for the same three transitions. These values assume a thick oxide; in a thin one, a metal gate on the far side changes them. A strongly accumulated or inverted silicon surface screens more like a metal; these values then no longer apply, and the small middle one can even change sign.

If the supercell itself contains the interface, Eq.~\eqref{eq:general} remains valid, but $W$ must be calculated for the actual dielectric profile. The scalar $\alpha/\varepsilon$ no longer describes it. The same holds for an anisotropic crystal.

\textbf{Q.} So how much of this should I trust for a real device oxide?

\textbf{A.} The dielectric constants used here are rough; for a real calculation they should come from the same level of theory as the cell energies. Raising $\varepsilon_\infty$ by 0.1 changes $C$ by $-0.03$ eV in each of the three transitions, since all have $(\Delta q)^2=1$. For $0\to-1$ and $+1\to+2$ the silicon substrate at 1 nm is the largest of the effects sized here for the energy itself; for $+1\to0$ its $-0.027$ eV is comparable with this uncertainty and with the cell remainder. The substrate shift grows as $1/d$ nearer the interface, as long as the picture of an abrupt boundary between two continua holds.

Linear response is a more delicate assumption. At 0.25 nm from a unit charge the continuum estimate of its screened field is 59 MV/cm, well above the rough 10 MV/cm at which good thin oxides break down. The field of images and background at that distance is 1.1 to 1.2 MV/cm, depending on direction. This suggests that much of the local nonlinearity is common to the cell and the isolated defect, but the harmonic lattice cannot test that.

Zero-point and thermal motion of the ions broaden the transition. In Eq.~\eqref{eq:energy} the vertical energy varies with $u$ through $\eta Bu$. If all modes have one frequency $\omega$, the thermal covariance of $u$ is $A^{-1}(\hbar\omega/2)\coth(\hbar\omega/2k_BT)$, and the variance is
\begin{equation}
\eta BA^{-1}B^T\eta\,\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k_BT}
=\lambda\hbar\omega\coth\frac{\hbar\omega}{2k_BT}.
\end{equation}
With the lattice value $\lambda=1.38$ eV, $\hbar\omega=0.06$ eV and $T=300$ K, the standard deviation is 0.32 eV; zero-point motion alone gives 0.29 eV. A phonon energy of 0.15 eV, near the highest polar modes of SiO$_2$, would give 0.46 eV. The mean does not move in this harmonic model, because the fluctuations of $u$ average to zero. An image error of 0.3 eV would displace the centre of the line by an amount comparable with its standard deviation.

\section*{Computed values}
\begin{verbatim}
Static, optical dielectric constant: 3.9, 2.1
Cell edge, site spacing: 1.5, 0.25 nm
Atoms in this cell at 2.2 g/cm3: 223
Madelung constant: 2.837297
Coulomb constant k: 1.439965 eV nm
alpha*k/L: 2.7237 eV
Polarisability el, ion: 0.06405, 0.05329 spacing^3
Transition +0 -> -1
  correction C: 0.6485 eV
  end-state recipe, static: 0.3492 eV
  end-state recipe, optical: 0.6485 eV
  1/L slope, fit and formula: -0.9730, -0.9728 eV nm
  lattice D, isolated limit: -3.0006 eV
  L=1.5 nm, raw, corrected: -3.6450, -2.9965 eV
  L=3.0 nm, raw, corrected: -3.3243, -3.0000 eV
  remainder at 1.5 nm: 0.0041 eV
  change of C by charge extent: -0.0287 eV
  silicon substrate shift: -0.1193 eV
Transition +1 -> +0
  correction C: -0.0499 eV
  end-state recipe, static: -0.3492 eV
  end-state recipe, optical: -0.6485 eV
  1/L slope, fit and formula: 0.0808, 0.0748 eV nm
  lattice D, isolated limit: 5.7644 eV
  L=1.5 nm, raw, corrected: 5.7919, 5.7421 eV
  L=3.0 nm, raw, corrected: 5.7879, 5.7629 eV
  remainder at 1.5 nm: -0.0224 eV
  change of C by charge extent: 0.0022 eV
  silicon substrate shift: -0.0269 eV
Transition +1 -> +2
  correction C: 1.3469 eV
  end-state recipe, static: 1.0476 eV
  end-state recipe, optical: 1.9455 eV
  1/L slope, fit and formula: -2.0268, -2.0204 eV nm
  lattice D, isolated limit: -11.7656 eV
  L=1.5 nm, raw, corrected: -13.0819, -11.7350 eV
  L=3.0 nm, raw, corrected: -12.4365, -11.7630 eV
  remainder at 1.5 nm: 0.0307 eV
  change of C by charge extent: -0.0597 eV
  silicon substrate shift: -0.2116 eV
Relaxation energy, cell: 1.0735 eV
Relaxation correction: 0.2993 eV
Relaxation energy, isolated: 1.3819 eV
Gaussian width: 0.15 nm; silicon distance: 1.0 nm
Silicon dielectric constant: 11.7
Change of C if optical constant +0.1: -0.0295 eV
Phonon energy, temperature: 0.06 eV, 300 K
Standard deviation of vertical energy: 0.318 eV
Own screened field at 0.25 nm: 59.1 MV/cm
Image field at 0.25 nm: 1.24 MV/cm
\end{verbatim}
